# Radiative lifetime of a GaAs electron facing empty hole bands: a program that tests the result

```python
"""Radiative lifetime of a zone-centre conduction electron in GaAs when the
heavy- and light-hole states near the zone centre are empty of electrons and the
split-off band is full. The crystal is taken as transparent at the photon energy.
Result under test:  1/tau = (4/3) alpha n (Eg/hbar) EP/(m c^2)
  alpha fine-structure constant, n refractive index, Eg band gap,
  EP = 2 p0^2/m Kane energy, p0 = |<S|p_x|X>|, m free-electron mass.
Internal units: Hartree atomic units (hbar = m = e = 4 pi eps0 = 1, c = 1/alpha).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
TIME_S = sc.physical_constants["atomic unit of time"][0]
BOHR_CM, BOHR_NM = BOHR_M * 1e2, BOHR_M * 1e9
C = 1 / sc.alpha

# Rough GaAs inputs
gap_ev, kane_ev, split_ev, index = 1.424, 25.7, 0.34, 3.6
gap_cold_ev, kane_high_ev = 1.52, 29.0
mass_e, mass_hh, mass_lh = 0.067, 0.5, 0.08
eps_static, temperature = 12.9, 300.0
auger_cm6 = 1e-30
gap, kane, split = (x / HARTREE_EV for x in (gap_ev, kane_ev, split_ev))
kT = sc.k * temperature / sc.e / HARTREE_EV
p0 = np.sqrt(kane / 2)


def closed_rate(energy, kane_energy, n):
    """Derived formula, in inverse atomic time units."""
    return 4 / 3 * sc.alpha * n * energy * kane_energy / C**2


def to_ns(rate):
    return TIME_S / rate * 1e9


# Eight-band Kane Hamiltonian in the basis (S, X, Y, Z) x (up, down)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
momentum = np.zeros((3, 8, 8), complex)
spin_orbit = np.zeros((8, 8), complex)
for a in range(3):
    orbital = np.zeros((4, 4), complex)
    orbital[0, a + 1], orbital[a + 1, 0] = -1j * p0, 1j * p0
    momentum[a] = np.kron(orbital, np.eye(2))
    angular = np.zeros((4, 4), complex)
    b, d = (a + 1) % 3, (a + 2) % 3
    angular[b + 1, d + 1], angular[d + 1, b + 1] = -1j, 1j
    spin_orbit += np.kron(angular, pauli[a])
valence = np.kron(np.diag([0, 1, 1, 1]), np.eye(2))
conduction = np.eye(8) - valence
H0 = gap * conduction + split / 3 * (spin_orbit - valence)


def kane_states(k):
    k = np.asarray(k, float)
    h = H0 + np.einsum("a,aij->ij", k, momentum) + k @ k / 2 * np.eye(8)
    return np.linalg.eigh(h)


def kane_rate(k):
    """Spin-averaged rate and summed |p|^2 from conduction to upper four valence states."""
    e, v = kane_states(k)
    p = np.einsum("if,aij,jc->afc", v[:, 2:6].conj(), momentum, v[:, 6:])
    strength = np.sum(abs(p)**2, axis=0)
    omega = e[None, 6:] - e[2:6, None]
    return 2 / 3 * index / C**3 * np.sum(omega * strength), np.sum(strength) / 2


# Strength sharing for an arbitrary electron spin
levels, states = kane_states([0, 0, 0])
assert np.allclose(levels, [-split] * 2 + [0] * 4 + [gap] * 2, atol=1e-12)
spinor = np.array([0.6, 0.8 * np.exp(0.7j)])
electron = np.kron([1, 0, 0, 0], spinor)
p_quartet = np.einsum("if,aij,j->af", states[:, 2:6].conj(), momentum, electron)
p_doublet = np.einsum("if,aij,j->af", states[:, :2].conj(), momentum, electron)
strength_quartet = np.sum(abs(p_quartet)**2)
strength_doublet = np.sum(abs(p_doublet)**2)
assert np.isclose(strength_quartet, kane, rtol=1e-10)
assert np.isclose(strength_doublet, kane / 2, rtol=1e-10)
# Heavy and light pairs are eigenstates of total angular momentum along z
sigma_z = np.kron(np.eye(4), pauli[2])
lz = np.zeros((4, 4), complex)
lz[1, 2], lz[2, 1] = -1j, 1j
jz = np.kron(lz, np.eye(2)) + sigma_z / 2
quartet = states[:, 2:6]
m_j, mix = np.linalg.eigh(quartet.conj().T @ jz @ quartet)
assert np.allclose(m_j, [-1.5, -0.5, 0.5, 1.5])
p_j = np.einsum("if,aij,j->af", (quartet @ mix).conj(), momentum, electron)
strength_j = np.sum(abs(p_j)**2, axis=0)
strength_heavy = strength_j[0] + strength_j[3]
strength_light = strength_j[1] + strength_j[2]
assert np.isclose(strength_heavy, kane / 2) and np.isclose(strength_light, kane / 2)


# Golden rule by explicit summation of photon modes in a periodic box
def box_rate(tensor, resonance_ratio):
    """tensor_ab = sum_f p_a^* p_b; resonance_ratio = gap / medium resonance."""
    resonance = gap / resonance_ratio
    oscillator = (index**2 - 1) * (1 - resonance_ratio**2)

    def eps(w):
        return 1 + oscillator / (1 - (w / resonance)**2)
    step = 2 * np.pi
    box = 30 * step / (index * gap / C)
    grid = np.arange(-41, 42)
    x, y, z = np.meshgrid(grid, grid, grid, indexing="ij")
    vectors = np.stack([x.ravel(), y.ravel(), z.ravel()]).astype(float)
    length = np.sqrt(np.sum(vectors**2, axis=0))
    keep = (length > 18) & (length < 41)
    vectors, length = vectors[:, keep], length[keep]
    table = np.linspace(0.3 * gap, 1.6 * gap, 20001)
    omega = np.interp(length * step / box, np.sqrt(eps(table)) * table / C, table)
    h = 1e-5 * gap
    derivative = ((omega + h) * eps(omega + h) - (omega - h) * eps(omega - h)) / (2 * h)
    field2 = 4 * np.pi * omega / ((derivative + eps(omega)) * box**3)
    unit = vectors / length
    along = np.sum(unit * (tensor.real @ unit), axis=0)
    transverse = np.trace(tensor).real - along
    width = 0.04 * gap
    delta = np.exp(-((omega - gap) / width)**2 / 2) / (width * np.sqrt(2 * np.pi))
    return 2 * np.pi * np.sum(field2 / omega**2 * transverse * delta)


rate = closed_rate(gap, kane, index)
tensor_all = p_quartet.conj() @ p_quartet.T
tensor_heavy = np.outer(p_j[:, 3].conj(), p_j[:, 3])
box_dispersive = box_rate(tensor_all, 0.4)
box_flat = box_rate(tensor_all, 0.01)
# The finite Gaussian width leaves an error of order width^2, below 0.3 percent
assert abs(box_dispersive / rate - 1) < 3e-3
assert abs(box_flat / rate - 1) < 3e-3
heavy_expected = rate * np.trace(tensor_heavy).real / kane
assert abs(box_rate(tensor_heavy, 0.4) / heavy_expected - 1) < 3e-3
resonance_x = 0.4
group_index = index + (index**2 - 1) * resonance_x**2 / (1 - resonance_x**2) / index

# The same rate in SI units
p2_si = sc.m_e * kane_ev * sc.e
omega_si = gap_ev * sc.e / sc.hbar
rate_si = sc.e**2 * index * omega_si * p2_si / (
    3 * np.pi * sc.epsilon_0 * sc.hbar * sc.m_e**2 * sc.c**3)
assert np.isclose(rate_si, rate / TIME_S, rtol=1e-7)

# Conduction mass: formula against curvature of the diagonalised band.
# The mass 0.067 is the low-temperature value. Paired with the 1.52 eV gap it gives a
# remote-band term near -2.0, or a Kane energy near 22.5 eV without remote bands.
bracket = 2 / gap + 1 / (gap + split)
inverse_mass = 1 + kane / 3 * bracket
k_small = 1e-3
curvature = 2 * (kane_states([0, 0, k_small])[0][-1] - gap) / k_small**2
assert abs(curvature / inverse_mass - 1) < 1e-3
remote = 1 / mass_e - inverse_mass
kane_mass_only = (1 / mass_e - 1) * 3 / bracket

# Thermal electron motion with Kane band mixing
assert np.isclose(kane_rate([0, 0, 0])[0], rate, rtol=1e-9)
k_test = 0.01
assert np.isclose(kane_rate([0, 0, k_test])[0],
                  kane_rate(np.ones(3) * k_test / np.sqrt(3))[0], rtol=1e-8)
k_grid = np.linspace(0, 7 * np.sqrt(mass_e * kT), 141)
weight = k_grid**2 * np.exp(-k_grid**2 / (2 * mass_e * kT))
weight /= weight.sum()
thermal = np.array([kane_rate([0, 0, k]) for k in k_grid])
thermal_rate, thermal_strength = weight @ thermal

# Hole occupation and thermally averaged rate in parabolic bands, without
# electron-hole attraction, which raises the rate most at low density. Warping of the
# real hole bands adds states and lowers B and the rates at 1e18 and 1e19 by roughly
# a third to a quarter.
k_hole = np.linspace(0, 0.35, 14001)
dk = k_hole[1]
maxwell = k_hole**2 * np.exp(-k_hole**2 / (2 * mass_e * kT))
maxwell /= maxwell.sum()


def occupations(eta):
    return [expit(eta - k_hole**2 / (2 * m * kT)) for m in (mass_hh, mass_lh)]


def hole_density(eta):
    return np.sum(k_hole**2 * sum(occupations(eta))) * dk / np.pi**2


def populated_rate(density_cm3):
    target = density_cm3 * BOHR_CM**3
    eta = brentq(lambda s: np.log(hole_density(s) / target), -30, 60)
    return rate / 2 * (maxwell @ sum(occupations(eta))), expit(eta)


masses = np.array([mass_hh, mass_lh])
band_densities = 2 * (masses * kT / (2 * np.pi))**1.5
B_au = rate / 2 * np.sum((1 + mass_e / masses)**-1.5) / band_densities.sum()
B_cm3 = B_au * BOHR_CM**3 / TIME_S
low_density = 1e15
assert abs(populated_rate(low_density)[0] / TIME_S / (B_cm3 * low_density) - 1) < 1e-3
densities = (1e18, 1e19, 1e20)
populated = [populated_rate(d) for d in densities]
assert populated[0][0] < populated[1][0] < populated[2][0] < rate

# Rough many-hole effects at the largest density, one heavy band at zero temperature.
# Exchange is for structureless spin-1/2 holes. Heavy-hole states overlap a zone-centre
# state by one half on average, which halves the shift to about 0.05 eV.
# The contact enhancement lets the hole scatter into states that other holes occupy;
# excluding those below k_fermi lowers it to about 1.14.
k_fermi = (3 * np.pi**2 * densities[-1] * BOHR_CM**3)**(1 / 3)
exchange = 2 * k_fermi / (np.pi * eps_static)
screening = np.sqrt(np.pi * eps_static / (4 * k_fermi * mass_hh))
reduced = mass_e * mass_hh / (mass_e + mass_hh)
pair_radius = eps_static / reduced


def contact_enhancement(ratio):
    """Zero-energy contact density in a screened attraction; ratio = screening / radius."""
    solution = solve_ivp(lambda x, u: [u[1], -2 * ratio * np.exp(-x) / x * u[0]],
                         (1e-8, 45), [1e-8, 1.0], rtol=1e-9, atol=1e-11)
    return 1 / solution.y[1, -1]**2


assert abs(contact_enhancement(0.01) - 1.04) < 2e-3
enhancement = contact_enhancement(screening / pair_radius)

photon_k = index * gap / C
recoil = photon_k**2 / (2 * mass_lh)
split_rate = closed_rate(gap + split, kane / 2, index)

print(f"Band gap = photon energy: {gap_ev:.3f} eV = {gap:.5f} hartree")
print(f"Kane energy: {kane_ev:.1f} eV = {kane:.4f} hartree")
print(f"Refractive index: {index:.1f}; split-off energy: {split_ev:.2f} eV")
print(f"Masses e, HH, LH: {mass_e}, {mass_hh}, {mass_lh} free masses")
print(f"Static dielectric constant: {eps_static}; temperature: {temperature:.0f} K")
print(f"Momentum element p0: {p0:.4f} atomic units")
print(f"Speed of light: {C:.3f} atomic units")
print(f"Photon angular frequency: {omega_si:.4e} 1/s")
print(f"Kane energy / electron rest energy: {kane / C**2:.4e}")
print(f"Strength heavy, light, split-off: {strength_heavy/p0**2:.4f}, "
      f"{strength_light/p0**2:.4f}, {strength_doublet/p0**2:.4f} p0^2")
print(f"Radiative rate: {rate:.4e} atomic units = {rate/TIME_S:.4e} 1/s")
print(f"RADIATIVE LIFETIME: {to_ns(rate):.4f} ns")
print(f"Box sum / formula, dispersive medium: {box_dispersive/rate:.5f}")
print(f"Box sum / formula, nearly flat index: {box_flat/rate:.5f}")
print(f"Group index in dispersive test: {group_index:.3f}")
print(f"Photon wavevector in crystal: {photon_k/BOHR_NM:.5f} 1/nm")
print(f"Light-hole recoil energy: {recoil*HARTREE_EV*1e6:.3f} micro-eV")
print(f"Lifetime if split-off band is empty too: {to_ns(rate+split_rate):.4f} ns")
print(f"Lifetime with low-temperature gap {gap_cold_ev:.2f} eV: "
      f"{to_ns(closed_rate(gap_cold_ev/HARTREE_EV, kane, index)):.4f} ns")
print(f"Kane-model electron mass without remote bands: {1/inverse_mass:.4f}")
print(f"Remote-band term from low-temperature mass and room-temperature gap: {remote:.3f}")
print(f"Kane energy from that mass and gap without remote bands: {kane_mass_only*HARTREE_EV:.2f} eV")
print(f"Lifetime with that Kane energy: {to_ns(closed_rate(gap, kane_mass_only, index)):.4f} ns")
print(f"Lifetime with Kane energy {kane_high_ev:.1f} eV: "
      f"{to_ns(closed_rate(gap, kane_high_ev/HARTREE_EV, index)):.4f} ns")
print(f"Thermal / zone-centre rate, empty bands: {thermal_rate/rate:.4f}")
print(f"Thermal / zone-centre momentum strength: {thermal_strength/kane:.4f}")
print(f"Low-density radiative coefficient B without electron-hole attraction: {B_cm3:.3e} cm^3/s")
for density, (value, occupation) in zip(densities, populated):
    print(f"p = {density:.0e} cm^-3: zone-centre hole occupation {occupation:.4f}, "
          f"thermal radiative lifetime {to_ns(value):.3f} ns")
print(f"Exchange gap shrinkage for structureless holes at 1e20 cm^-3: {exchange*HARTREE_EV:.3f} eV")
print(f"Fractional fall in photon energy for structureless holes: {exchange/gap:.3f}")
print(f"Screening length at 1e20 cm^-3: {screening*BOHR_NM:.3f} nm")
print(f"Electron-hole Bohr radius: {pair_radius*BOHR_NM:.2f} nm")
print(f"Screened contact enhancement without Pauli blocking by other holes: {enhancement:.3f}")
print(f"Rough Auger coefficient, low end of quoted values, taken as independent of density: {auger_cm6:.0e} cm^6/s")
for density in densities[1:]:
    print(f"Auger lifetime at p = {density:.0e} cm^-3: "
          f"{1e9/(auger_cm6*density**2):.3f} ns")
print("every check passed")
```

Output:

```
Band gap = photon energy: 1.424 eV = 0.05233 hartree
Kane energy: 25.7 eV = 0.9445 hartree
Refractive index: 3.6; split-off energy: 0.34 eV
Masses e, HH, LH: 0.067, 0.5, 0.08 free masses
Static dielectric constant: 12.9; temperature: 300 K
Momentum element p0: 0.6872 atomic units
Speed of light: 137.036 atomic units
Photon angular frequency: 2.1634e+15 1/s
Kane energy / electron rest energy: 5.0294e-05
Strength heavy, light, split-off: 1.0000, 1.0000, 1.0000 p0^2
Radiative rate: 9.2189e-08 atomic units = 3.8112e+09 1/s
RADIATIVE LIFETIME: 0.2624 ns
Box sum / formula, dispersive medium: 1.00051
Box sum / formula, nearly flat index: 1.00000
Group index in dispersive test: 4.233
Photon wavevector in crystal: 0.02598 1/nm
Light-hole recoil energy: 321.429 micro-eV
Lifetime if split-off band is empty too: 0.1620 ns
Lifetime with low-temperature gap 1.52 eV: 0.2458 ns
Kane-model electron mass without remote bands: 0.0559
Remote-band term from low-temperature mass and room-temperature gap: -2.963
Kane energy from that mass and gap without remote bands: 21.19 eV
Lifetime with that Kane energy: 0.3182 ns
Lifetime with Kane energy 29.0 eV: 0.2325 ns
Thermal / zone-centre rate, empty bands: 0.9889
Thermal / zone-centre momentum strength: 0.9527
Low-density radiative coefficient B without electron-hole attraction: 2.482e-10 cm^3/s
p = 1e+18 cm^-3: zone-centre hole occupation 0.0991, thermal radiative lifetime 4.201 ns
p = 1e+19 cm^-3: zone-centre hole occupation 0.6051, thermal radiative lifetime 0.584 ns
p = 1e+20 cm^-3: zone-centre hole occupation 0.9966, thermal radiative lifetime 0.266 ns
Exchange gap shrinkage for structureless holes at 1e20 cm^-3: 0.102 eV
Fractional fall in photon energy for structureless holes: 0.072
Screening length at 1e20 cm^-3: 0.864 nm
Electron-hole Bohr radius: 11.55 nm
Screened contact enhancement without Pauli blocking by other holes: 1.361
Rough Auger coefficient, low end of quoted values, taken as independent of density: 1e-30 cm^6/s
Auger lifetime at p = 1e+19 cm^-3: 10.000 ns
Auger lifetime at p = 1e+20 cm^-3: 0.100 ns
every check passed
```
